\section*{Metal thickness per cycle in surface-limited redox replacement, part 1}

(Sections cited here and not found follow in the second part.)

\section{From sacrificial atoms to film thickness}

A metal film can be grown in cycles of two steps. In the first, about one atomic layer of a sacrificial metal M is deposited on the surface. Underpotential deposition can do this: M is held more strongly by the foreign surface than by its own bulk, so that a layer forms at a potential where bulk M does not. In the second step the external circuit is opened and the solution is exchanged for one that contains ions of a nobler metal P. The M atoms dissolve, and the electrons they leave behind reduce P ions. When M is used up, the source of electrons is gone.

The task is to find how much P one cycle adds. The following description is used throughout.

\begin{itemize}
\item The growing surface consists of P. It has $\sigma$ surface atoms per unit area, and M covers it with $\theta$ atoms per surface atom of P.
\item An M atom that dissolves leaves $m$ electrons in the electrode. A P ion needs $p$ electrons to become a metal atom.
\item A fraction $x$ of the M atoms is not replaced and stays buried in the film.
\item Some electrons are lost to a side reaction, such as the reduction of dissolved oxygen, which takes $n$ electrons per event.
\item The film is dense, with the atomic volume $\Omega$ of bulk P, and the true surface area equals the geometric area.
\end{itemize}

The elementary charge is $e>0$. Amounts $\Gamma$ and $N$ are numbers of atoms or events per unit area. Lengths are in nm, charges in $\mu$C/cm$^2$ and potentials in V, since these are the units in which such a process is controlled.

\subsection*{(a) The sacrificial inventory}

How many M atoms are there per unit area, and what charge do they represent if all of them dissolve? What changes when the coverage is quoted relative to another substrate?

\textbf{Solution.} There are $\sigma$ surface atoms per unit area and $\theta$ atoms of M for each of them, so
\begin{equation}
\Gamma=\theta\sigma .
\label{eq:gamma}
\end{equation}
Each atom can release $m$ electrons. The magnitude of the corresponding charge per area is
\begin{equation}
Q=me\Gamma=me\theta\sigma .
\label{eq:Q}
\end{equation}

The coverage $\theta$ has no meaning without its reference surface. In the first cycle on a foreign substrate, $\theta$ may be quoted per substrate atom. Then $\sigma$ in Eq.~\eqref{eq:gamma} must be the density of the substrate. Once P covers the surface, the relevant density is that of P. The product $\theta\sigma$ is what enters the charge, and it is the same whichever reference is used consistently.

A full layer need not mean $\theta=1$. Large M atoms can form a close-packed layer with fewer atoms than the surface beneath it, and then $\theta<1$ although no bare surface is left.

\subsection*{(b) The electron balance at open circuit}

During replacement the electrode potential rises by $\Delta E$. Describe the double layer by a constant capacitance $C$ per area. Find the relation between the M atoms that dissolve, the number $N_P$ of P atoms deposited and the number $N_{\rm s}$ of side events. Trace the sign of the capacitive term.

\textbf{Solution.} No electron enters or leaves through the external circuit. The number of excess electrons in the electrode, per unit area, therefore changes through reactions at the surface alone. Dissolution leaves $m(1-x)\Gamma$ electrons in the metal, because the buried fraction $x$ releases none. Deposition of P removes $pN_P$, and the side reaction removes $nN_{\rm s}$. The net change is
\begin{equation}
\Delta n_e=m(1-x)\Gamma-pN_P-nN_{\rm s}.
\label{eq:dne}
\end{equation}
An excess of electrons is a negative charge, so the electrode charge changes by $-e\,\Delta n_e$. For a capacitor this change equals $C\Delta E$:
\begin{equation}
-e\,\Delta n_e=C\Delta E
\quad\Longrightarrow\quad
\Delta n_e=-\frac{C\Delta E}{e}.
\label{eq:cap}
\end{equation}
Inserting Eq.~\eqref{eq:cap} in Eq.~\eqref{eq:dne} and moving the consumed electrons to one side gives
\begin{equation}
pN_P+nN_{\rm s}=m(1-x)\Gamma+\frac{C\Delta E}{e}.
\label{eq:balance}
\end{equation}

The capacitive term is positive for $\Delta E>0$. To become more positive, the electrode must give up electrons, and these reduce ions just as the electrons from M do. The double layer is a second source. It is small as long as $C\Delta E$ is small against $Q$.

If the capacitance or the potential of zero charge differs between the M-covered surface and the final surface, $C\Delta E$ is to be replaced by the difference of the double-layer charge between the two states. The M atoms are then counted as neutral, and any screening charge belongs to the double layer. The balance itself does not depend on how the potential moved between the end points.

Equation~\eqref{eq:balance} is a statement about electrons, not about atoms meeting in pairs. The electrons are shared through the metal. For $m=2$ and $p=4$, two M atoms supply one P ion, and they need not lie next to the place where the P atom is deposited.

\subsection*{(c) The replacement efficiency}

Define the efficiency $\eta$ as the number of electrons stored in retained P atoms, divided by the number the sacrificial layer could release. Express it through burial, the double layer and the share of electrons that reaches P.

\textbf{Solution.} By definition,
\begin{equation}
\eta=\frac{pN_P}{m\Gamma}
\quad\Longrightarrow\quad
N_P=\eta\,\frac{m}{p}\,\Gamma .
\label{eq:etadef}
\end{equation}
Let $\phi$ be the share of all consumed electrons that goes to P:
\begin{equation}
\phi=\frac{pN_P}{pN_P+nN_{\rm s}} .
\label{eq:phidef}
\end{equation}
The denominator is the left side of Eq.~\eqref{eq:balance}. Hence
\begin{align}
pN_P&=\phi\left[m(1-x)\Gamma+\frac{C\Delta E}{e}\right]\nonumber\\
&=\phi\,m\Gamma\left[1-x+\frac{C\Delta E}{em\Gamma}\right].
\end{align}
The last fraction is the double-layer charge relative to the sacrificial charge,
\begin{equation}
\kappa=\frac{C\Delta E}{em\Gamma}=\frac{C\Delta E}{Q}.
\label{eq:kappa}
\end{equation}
Division by $m\Gamma$ gives
\begin{equation}
\eta=\phi\,(1-x+\kappa).
\label{eq:eta}
\end{equation}

Without losses, $\phi=1$ and $x=0$, the efficiency is $1+\kappa$. It exceeds one because its denominator counts the electrons of M and not those of the double layer. The simplest model sets $\kappa=0$, and then $\eta=\phi(1-x)$ cannot exceed one.

A further loss occurs if oxygen oxidizes M before the P ions arrive, for instance during the change of solution. Let a fraction $\ell$ of the M atoms be lost in this way. They release $\ell m\Gamma$ electrons, all of which go to oxygen. If $\phi$ now denotes the share during the later replacement alone, and $\Delta E$ the potential rise during that stage, the available electrons are $m(1-x-\ell)\Gamma+C\Delta E/e$. The same steps give $\eta=\phi(1-x-\ell+\kappa)$. The example below takes $\ell=0$.

\subsection*{(d) The share of electrons from transport}

Suppose that P ions and the side reactant are both consumed as fast as they diffuse to the surface, through a common stagnant layer of thickness $\delta$. Their concentrations outside the layer are $c_P$ and $c_{\rm s}$, their diffusion constants $D_P$ and $D_{\rm s}$. Find $\phi$ in the steady state.

\textbf{Solution.} In the steady state the flux does not depend on position, so the concentration varies linearly across the layer. It is zero at the electrode, where every arriving particle reacts, and equals the bulk value at distance $\delta$. The fluxes towards the electrode are therefore
\begin{equation}
J_P=\frac{D_Pc_P}{\delta},\qquad
J_{\rm s}=\frac{D_{\rm s}c_{\rm s}}{\delta}.
\label{eq:fluxes}
\end{equation}
In a time $t$ they give $N_P=J_Pt$ and $N_{\rm s}=J_{\rm s}t$. Inserting these in Eq.~\eqref{eq:phidef}, the time cancels first and then the layer thickness:
\begin{equation}
\phi=\frac{pJ_P}{pJ_P+nJ_{\rm s}}
=\frac{p\,c_PD_P}{p\,c_PD_P+n\,c_{\rm s}D_{\rm s}} .
\label{eq:phi}
\end{equation}

Within this model, stronger stirring shortens the replacement but leaves its efficiency unchanged. It brings more P and more side reactant in the same proportion. What raises $\phi$ is a larger ratio $c_P/c_{\rm s}$. Equation~\eqref{eq:phi} assumes the same $\delta$ for both species. In a steadily stirred solution the layer is somewhat thicker for the species that diffuses faster, roughly as $\delta\propto D^{1/3}$. Each $D$ in Eq.~\eqref{eq:phi} is then replaced by $D^{2/3}$. The share is still independent of stirring, but its value changes: for the air-saturated bath in part (g) it would be 0.335 instead of 0.286. The result fails if one of the two reactions is limited by its rate at the surface instead of by transport.

It is sometimes convenient to count events. If a fraction $q$ of all reduction events belongs to the side reaction, then $N_{\rm s}:N_P=q:(1-q)$, and Eq.~\eqref{eq:phidef} becomes
\begin{equation}
\phi=\frac{p(1-q)}{p(1-q)+nq}.
\label{eq:phiq}
\end{equation}
When both reactions occur, the event share and the electron share differ unless $n=p$: for equal numbers of events, the reaction that takes more electrons drains more of the inventory.

\subsection*{(e) From atoms to thickness}

Find the thickness $h$ that one cycle adds. Show that for a face-centred cubic metal it can be written with the spacing $d$ of the lattice planes parallel to the surface, and check this for the (111), (100) and (110) surfaces.

\textbf{Solution.} A dense film with $N_P$ atoms per unit area, each occupying the volume $\Omega$, has the volume $N_P\Omega$ per unit area. This is its mean thickness. With Eqs.~\eqref{eq:etadef} and \eqref{eq:gamma},
\begin{equation}
h=N_P\Omega=\eta\,\frac{m}{p}\,\theta\sigma\Omega .
\label{eq:hsigma}
\end{equation}

Now divide a crystal with one atom per lattice point into its lattice planes. Each plane has $\sigma$ atoms per unit area and occupies a slab of thickness $d$. The volume per atom is therefore $\Omega=d/\sigma$, or
\begin{equation}
\sigma\Omega=d .
\label{eq:sod}
\end{equation}
This turns Eq.~\eqref{eq:hsigma} into
\begin{equation}
h=\eta\,\frac{m}{p}\,\theta\,d .
\label{eq:hd}
\end{equation}

For the explicit check, a face-centred cubic cell of edge $a$ holds four atoms, so $\Omega=a^3/4$. In a (111) plane the atoms form a triangular lattice with neighbour distance $b=a/\sqrt2$. The area per atom is $\sqrt3\,b^2/2=\sqrt3\,a^2/4$, and
\begin{equation}
\sigma_{111}\Omega=\frac{4}{\sqrt3\,a^2}\,\frac{a^3}{4}
=\frac{a}{\sqrt3}=d_{111}.
\end{equation}
A (100) plane has one atom per area $a^2/2$, and a (110) plane one per area $a^2/\sqrt2$. Thus
\begin{align}
\sigma_{100}\Omega&=\frac{2}{a^2}\,\frac{a^3}{4}
=\frac a2=d_{100},\\
\sigma_{110}\Omega&=\frac{\sqrt2}{a^2}\,\frac{a^3}{4}
=\frac{a}{2\sqrt2}=d_{110}.
\end{align}

The number of layers added is $h/d=\eta(m/p)\theta$. If it is below one, $h$ is an average over the area. The charge balance does not say whether the atoms form flat islands, small clusters or a disordered partial layer.

Equation~\eqref{eq:hd} needs $\theta$ relative to the surface of P. If $\theta$ refers to a foreign substrate, Eq.~\eqref{eq:hsigma} still holds with the substrate density $\sigma$, but $\sigma\Omega$ is then no layer spacing of P. For the first few strained layers on such a substrate, $h$ is moreover a nominal thickness, since the atomic volume may differ from that of the bulk.

\subsection*{(f) Thickness from a measured charge}

Write $h$ in terms of $Q$. In practice the charge is often found by stripping the sacrificial layer electrochemically. How must the double layer be treated if that measured charge is used?

\textbf{Solution.} Equation~\eqref{eq:Q} gives $m\theta\sigma=Q/e$, so Eq.~\eqref{eq:hsigma} becomes
\begin{equation}
h=\eta\,\frac{Q\,\Omega}{p\,e}.
\label{eq:hQ}
\end{equation}
The valence $m$ has disappeared, because a charge already counts electrons.

Let a stripping experiment without side reactions dissolve all M atoms while the potential rises by the same $\Delta E$ as in the replacement. The electrons that leave through the circuit come from M and from the double layer, so the measured charge is
\begin{equation}
Q_{\rm strip}=Q+C\Delta E=Q(1+\kappa).
\end{equation}
If no M is buried during replacement, Eq.~\eqref{eq:eta} gives $\eta Q=\phi Q(1+\kappa)=\phi Q_{\rm strip}$, and
\begin{equation}
h=\phi\,\frac{Q_{\rm strip}\,\Omega}{p\,e}\qquad(x=0).
\end{equation}
The measured charge then contains the double-layer contribution already, and adding $\kappa$ again would count it twice. This holds if both processes join the same initial and final states of the surface. If stripping ends at another potential, or leaves a surface with another double-layer charge, the difference must be corrected.

\section{Platinum from a copper monolayer}

The first half considered a sacrificial metal M with coverage $\theta$ on a surface of P with $\sigma$ atoms per area. Here $m$, $p$ and $n$ are the electrons released per M atom, needed per P atom and taken per side event. The buried fraction of M is $x$, the atomic volume of P is $\Omega$, and the layer spacing is $d=\sigma\Omega$. The results needed are
\begin{equation}
h=\eta\,\frac mp\,\theta d,\qquad
\eta=\phi(1-x+\kappa),\qquad
\kappa=\frac{C\Delta E}{Q},\qquad Q=me\theta\sigma,
\label{eq:recap}
\end{equation}
and, for transport through a common diffusion layer,
\begin{equation}
\phi=\frac{p\,c_PD_P}{p\,c_PD_P+n\,c_{\rm s}D_{\rm s}} .
\label{eq:recapphi}
\end{equation}
Here $C\Delta E$ is the charge of the double layer for a potential rise $\Delta E$. The simple model sets $\kappa=0$.

The electron balance at open circuit has given the thickness added per cycle in terms of the sacrificial coverage, the valences, and the effects of burial, side reactions and the double layer. It remains to put in numbers for platinum grown from a copper monolayer, and to size the effects that the simple model leaves out.
